# Exchange error from cutting pair densities at the orbital cutoff: a program that tests the result

```python
"""
Result under test: for a product of two normalized s Gaussians with total
exponent p, a sharp pair-density cutoff Ecut removes the fraction
erfc(sqrt(Ecut/p)) of the exchange integral K = S^2 sqrt(2p/pi).
Halving an FFT grid saves about eightfold, but also introduces aliasing.

Symbols, in atomic units: a, b = Gaussian exponents; p = a+b;
S = overlap; R = separation; Gc = sqrt(2 Ecut); K = exchange integral.
For one doubly occupied orbital Ex = -K. Positive errors mean Ex too high.
In the periodic cell, n is the largest orbital index along an axis.
The G=0 term is omitted there: it is identical on every grid considered.
"""
import numpy as np
from scipy import constants, fft
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import erfc, erfcinv, gammaincc, sici
from pyscf import gto

HARTREE = constants.value("Hartree energy in eV")
BOHR = constants.value("Bohr radius") / constants.angstrom


def overlap(a, b, distance):
    p = a + b
    return (2*np.sqrt(a*b)/p)**1.5 * np.exp(-a*b*distance**2/p)


def exchange_integral(a, b, distance):
    return overlap(a, b, distance)**2 * np.sqrt(2*(a+b)/np.pi)


def library_exchange(a, b, distance):
    molecule = gto.M(
        atom=[["H", (0, 0, 0)], ["He", (0, 0, distance)]],
        basis={"H": [[0, [a, 1.0]]], "He": [[0, [b, 1.0]]]},
        unit="Bohr", spin=1, verbose=0)
    return molecule.intor("int2e", aosym="s1").reshape(2, 2, 2, 2)[0, 1, 0, 1]


def real_space_cut_integral(p, cutoff):
    """Self-pair K using the real-space form of the sharply cut kernel."""
    gc = np.sqrt(2*cutoff)
    correlation_norm = (p/(2*np.pi))**1.5

    def integrand(r):
        return (8*r*correlation_norm*np.exp(-p*r*r/2)*sici(gc*r)[0])

    return quad(integrand, 0, 12/np.sqrt(p), epsabs=1e-13,
                epsrel=1e-12, limit=400)[0]


def kinetic_tail(a, cutoff):
    return 3*a*gammaincc(2.5, cutoff/a)


def numerical_kinetic_tail(a, cutoff):
    """Two-electron tail from a numerical transform of the orbital."""
    r = np.linspace(0, 9/np.sqrt(a), 1801)
    gc = np.sqrt(2*cutoff)
    g = np.linspace(gc, gc+7*np.sqrt(a), 601)
    orbital = (2*a/np.pi)**0.75*np.exp(-a*r*r)
    transform = 4*np.pi*simpson(
        r*orbital*np.sin(g[:, None]*r), x=r, axis=1)/g
    return 2*simpson(g**4*transform**2/(4*np.pi**2), x=g)


def orbital_coefficients(a, length, cutoff):
    spacing = 2*np.pi/length
    radius = np.sqrt(2*cutoff)/spacing
    n = int(np.floor(radius))
    m = np.arange(-n, n+1)
    m2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
    coefficients = np.exp(-spacing**2*m2/(4*a))*(m2 <= radius**2)
    return coefficients/np.sqrt(np.sum(coefficients**2)), n, radius


def periodic_exchange(coefficients, n, size, length, radii, shift=(0, 0, 0)):
    """Exchange sums inside index radii; shift is in grid intervals."""
    m = np.arange(-n, n+1)
    phases = [np.exp(-2j*np.pi*m*s/size) for s in shift]
    shifted = (coefficients*phases[0][:, None, None]
               * phases[1][None, :, None]*phases[2][None, None, :])
    grid = np.zeros((size, size, size), complex)
    grid[np.ix_(m % size, m % size, m % size)] = shifted
    orbital = fft.ifftn(grid)*size**3
    density = fft.fftn(np.abs(orbital)**2)/size**3
    assert abs(density[0, 0, 0]-1) < 1e-10
    index = np.rint(np.fft.fftfreq(size)*size).astype(int)
    m2 = (index[:, None, None]**2 + index[None, :, None]**2
          + index[None, None, :]**2)
    weighted = np.abs(density)**2/np.maximum(m2, 1)
    factor = 4*np.pi/length**3/(2*np.pi/length)**2
    return [factor*np.sum(weighted[(m2 > 0) & (m2 <= radius**2)])
            for radius in radii]


def sphere_count(radius):
    n = int(np.floor(radius))
    m = np.arange(-n, n+1)
    m2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
    return np.count_nonzero(m2 <= radius**2)


width_angstrom = 0.40
diffuse_width_angstrom = 0.80
distance_angstrom = 1.20
length_angstrom = 16.0
cutoffs_ev = [200.0, 300.0, 400.0]
width = width_angstrom/BOHR
a = 1/(2*width**2)
p = 2*a
diffuse = 1/(2*(diffuse_width_angstrom/BOHR)**2)
distance = distance_angstrom/BOHR
length = length_angstrom/BOHR
k_self = exchange_integral(a, a, 0)

for partner, separation in [(a, 0), (a, distance), (diffuse, distance)]:
    reference = library_exchange(a, partner, separation)
    assert np.isclose(exchange_integral(a, partner, separation),
                      reference, rtol=1e-8)

print(f"Orbital width w: {width_angstrom:.2f} angstrom")
print(f"Self-pair energy scale p: {p*HARTREE:.3f} eV")
print(f"Self-exchange integral K: {k_self*HARTREE:.4f} eV")
print(f"Cubic cell side: {length_angstrom:.1f} angstrom")

tails = []
explicit_ratios = []
alias_ratios = []
for cutoff_ev in cutoffs_ev:
    cutoff = cutoff_ev/HARTREE
    x = np.sqrt(cutoff/p)
    fraction = erfc(x)
    tail = k_self*fraction
    measured_tail = k_self-real_space_cut_integral(p, cutoff)
    assert np.isclose(tail, measured_tail, rtol=1e-5, atol=1e-11)
    asymptotic = k_self*np.exp(-x*x)/(x*np.sqrt(np.pi))
    assert measured_tail < asymptotic < measured_tail*(1+1/x**2)
    kinetic = kinetic_tail(a, cutoff)
    assert np.isclose(kinetic, numerical_kinetic_tail(a, cutoff), rtol=1e-5)

    coefficients, n, radius = orbital_coefficients(a, length, cutoff)
    full_size, exact_cut_size, small_size = 4*n+1, 3*n+1, 2*n+1
    full, cut = periodic_exchange(
        coefficients, n, full_size, length, [2*radius, radius])
    exact_cut = periodic_exchange(
        coefficients, n, exact_cut_size, length, [radius])[0]
    assert np.isclose(cut, exact_cut, rtol=1e-11, atol=1e-12)
    if cutoff_ev == cutoffs_ev[0]:
        larger = periodic_exchange(
            coefficients, n, full_size+4, length, [2*radius])[0]
        assert np.isclose(full, larger, rtol=1e-11, atol=1e-12)

    on_point = periodic_exchange(
        coefficients, n, small_size, length, [radius])[0]
    at_centre = periodic_exchange(
        coefficients, n, small_size, length, [radius], (0.5, 0.5, 0.5))[0]
    positions = [0, 1/3, 2/3]
    average = np.mean([
        periodic_exchange(coefficients, n, small_size, length,
                          [radius], (sx, sy, sz))[0]
        for sx in positions for sy in positions for sz in positions])
    assert at_centre < cut < on_point
    assert average > cut

    explicit_tail = full-cut
    tails.append(tail)
    explicit_ratios.append(explicit_tail/tail)
    alias_ratios.append((on_point-at_centre)/tail)
    full_saving = (full_size/small_size)**3
    exact_saving = (full_size/exact_cut_size)**3
    vector_ratio = sphere_count(2*radius)/sphere_count(radius)
    assert abs(vector_ratio-8) < 0.2

    print(f"Ecut: {cutoff_ev:.0f} eV; 4 Ecut: {4*cutoff_ev:.0f} eV")
    print(f"  x = sqrt(Ecut/p): {x:.4f}; lost fraction: {fraction:.3e}")
    print(f"  Gaussian cut error: {tail*HARTREE:.6f} eV")
    print(f"  Asymptotic cut error: {asymptotic*HARTREE:.6f} eV")
    print(f"  Tail left above 4 Ecut: {k_self*erfc(2*x)*HARTREE:.2e} eV")
    print(f"  Two-electron kinetic tail: {kinetic*HARTREE:.6f} eV")
    print(f"  Explicit plane-wave cut error: {explicit_tail*HARTREE:.6f} eV")
    print(f"  Explicit/Gaussian error ratio: {explicit_tail/tail:.3f}")
    print(f"  Small-grid error, on point: {(full-on_point)*HARTREE:.6f} eV")
    print(f"  Small-grid error, cell centre: {(full-at_centre)*HARTREE:.6f} eV")
    print(f"  Small-grid error, average: {(full-average)*HARTREE:.6f} eV")
    print(f"  Points per side: {full_size}, {exact_cut_size}, {small_size}")
    print(f"  Savings, small and pure-cut: {full_saving:.3f}, {exact_saving:.3f}")
    print(f"  G-vector count ratio: {vector_ratio:.3f}")

assert 0.65 < explicit_ratios[0] < explicit_ratios[1] < explicit_ratios[2]
assert abs(explicit_ratios[2]-1) < 0.07
assert tails[0]/tails[2] > 50
assert min(alias_ratios) > 0.3 and max(alias_ratios) < 10
assert max(alias_ratios)/min(alias_ratios) < 3

target = 0.001/HARTREE
needed_cutoff = p*erfcinv(target/k_self)**2
assert np.isclose(k_self-real_space_cut_integral(p, needed_cutoff),
                  target, rtol=1e-5)
crossing = brentq(
    lambda energy: kinetic_tail(a, energy)-k_self*erfc(np.sqrt(energy/p)),
    200/HARTREE, 400/HARTREE)
assert numerical_kinetic_tail(a, 0.9*crossing) > (
    k_self-real_space_cut_integral(p, 0.9*crossing))
assert numerical_kinetic_tail(a, 1.1*crossing) < (
    k_self-real_space_cut_integral(p, 1.1*crossing))
print(f"Ecut for 0.001 eV Gaussian cut error: {needed_cutoff*HARTREE:.2f} eV")
print(f"Kinetic/exchange tail crossing: {crossing*HARTREE:.2f} eV")
print(f"Partner distance: {distance_angstrom:.2f} angstrom")
for label, partner, partner_width in [
        ("Equal", a, width_angstrom),
        ("Diffuse", diffuse, diffuse_width_angstrom)]:
    pair_k = exchange_integral(a, partner, distance)
    pair_fraction = erfc(np.sqrt(cutoffs_ev[0]/HARTREE/(a+partner)))
    print(f"{label} partner: width {partner_width:.2f} angstrom, "
          f"K {pair_k*HARTREE:.5f} eV")
    print(f"  At {cutoffs_ev[0]:.0f} eV: fraction {pair_fraction:.3e}, "
          f"K loss {pair_k*pair_fraction*HARTREE:.3e} eV")

print("every check passed")
```

Output:

```
Orbital width w: 0.40 angstrom
Self-pair energy scale p: 47.625 eV
Self-exchange integral K: 28.7231 eV
Cubic cell side: 16.0 angstrom
Ecut: 200 eV; 4 Ecut: 800 eV
  x = sqrt(Ecut/p): 2.0493; lost fraction: 3.754e-03
  Gaussian cut error: 0.107835 eV
  Asymptotic cut error: 0.118643 eV
  Tail left above 4 Ecut: 1.95e-07 eV
  Two-electron kinetic tail: 0.349993 eV
  Explicit plane-wave cut error: 0.082049 eV
  Explicit/Gaussian error ratio: 0.761
  Small-grid error, on point: -0.151471 eV
  Small-grid error, cell centre: 0.288699 eV
  Small-grid error, average: 0.068834 eV
  Points per side: 73, 55, 37
  Savings, small and pure-cut: 7.680, 2.338
  G-vector count ratio: 8.036
Ecut: 300 eV; 4 Ecut: 1200 eV
  x = sqrt(Ecut/p): 2.5098; lost fraction: 3.861e-04
  Gaussian cut error: 0.011089 eV
  Asymptotic cut error: 0.011866 eV
  Tail left above 4 Ecut: 3.61e-11 eV
  Two-electron kinetic tail: 0.009119 eV
  Explicit plane-wave cut error: 0.010035 eV
  Explicit/Gaussian error ratio: 0.905
  Small-grid error, on point: -0.019576 eV
  Small-grid error, cell centre: 0.036710 eV
  Small-grid error, average: 0.008571 eV
  Points per side: 89, 67, 45
  Savings, small and pure-cut: 7.736, 2.344
  G-vector count ratio: 7.973
Ecut: 400 eV; 4 Ecut: 1600 eV
  x = sqrt(Ecut/p): 2.8981; lost fraction: 4.158e-05
  Gaussian cut error: 0.001194 eV
  Asymptotic cut error: 0.001259 eV
  Tail left above 4 Ecut: 7.08e-15 eV
  Two-electron kinetic tail: 0.000205 eV
  Explicit plane-wave cut error: 0.001175 eV
  Explicit/Gaussian error ratio: 0.984
  Small-grid error, on point: -0.000717 eV
  Small-grid error, cell centre: 0.002951 eV
  Small-grid error, average: 0.001117 eV
  Points per side: 105, 79, 53
  Savings, small and pure-cut: 7.776, 2.348
  G-vector count ratio: 8.013
Ecut for 0.001 eV Gaussian cut error: 408.02 eV
Kinetic/exchange tail crossing: 286.77 eV
Partner distance: 1.20 angstrom
Equal partner: width 0.40 angstrom, K 0.31909 eV
  At 200 eV: fraction 3.754e-03, K loss 1.198e-03 eV
Diffuse partner: width 0.80 angstrom, K 1.92182 eV
  At 200 eV: fraction 2.465e-04, K loss 4.738e-04 eV
every check passed
```
